# Linear and square-root regimes of sacrificial etching in a long channel

In the example treated here, etchant clears the first 300 µm of a channel in 3.9 h but needs 88 h to clear 3000 µm. Ten times the length costs almost 23 times the time, although the solid, the bath and the temperature stay the same. Neither a constant rate, which would give a factor of 10, nor pure diffusion control, which would give 100, accounts for this. The explanation is a diffusion resistance that grows with the etched length, in series with a surface resistance that does not.

## Model and balance at the front

A straight channel of constant cross-section is filled with a solid that is to be dissolved. One end is open to a stirred bath with etchant concentration $C_b$. The walls are inert, and the temperature is uniform. The coordinate $x$ runs inward from the mouth, and the etch front is at $x=L(t)$, with $L(0)=0$. Concentration is taken as uniform over each cross-section.

Let $D$ be the etchant diffusivity, $N$ the molar density of the solid, and $\nu$ the moles of etchant used per mole of solid. The surface reaction is first order: it consumes $kC_s$ moles per unit area and time, where $C_s=C(L,t)$. Since advancing the front by $dL$ uses $\nu N\,dL$ moles per unit area,

$$\nu N L'=kC_s,\qquad L'=\frac{dL}{dt}. \tag{1}$$

With $C_s=C_b$ this gives the unhindered rate

$$R_0=\beta k,\qquad \beta=\frac{C_b}{\nu N}.$$

The number $\beta$ compares the etchant held in a volume of bath with that needed to dissolve the same volume of solid.

Dissolution leaves room for liquid. Let a fraction $\varepsilon$ of the removed solid volume be refilled by inflow from the bath, the rest being taken up by dissolved products. The liquid then moves inward at $u=\varepsilon L'$, and

$$C_t+uC_x=DC_{xx}. \tag{2}$$

The etchant in the channel changes by inflow at the mouth minus consumption at the front:

$$\frac{d}{dt}\int_0^L C\,dx=J(0)-\nu NL',\qquad J=uC-DC_x .$$

The left side also equals $C_sL'+\int_0^LC_t\,dx$, because the upper limit moves. By (2), $C_t=-J_x$, so the integral is $J(0)-J(L)$. Cancelling $J(0)$ gives $C_sL'-uC_s+DC_x(L)=-\nu NL'$, or

$$-DC_x(L)=\nu NL'+(1-\varepsilon)C_sL'. \tag{3}$$

The last term is the etchant needed to fill the newly opened volume when inflow does not bring it.

## Why the profile is nearly straight

Measure length in $L_*=D/k$ and time in $t_*=L_*/R_0$. Write $y=x/L_*$, $\lambda=L/L_*$, $\tau=t/t_*$ and $c=C/C_b$. The ratio of time scales is $L_*^2/(Dt_*)=L_*R_0/D=R_0/k=\beta$, so (2), (3) and (1) become

$$\beta(c_\tau+\varepsilon\lambda'c_y)=c_{yy}, \tag{4}$$

$$-c_y(\lambda)=c_s+(1-\varepsilon)\beta c_s^2,\qquad \lambda'=\frac{d\lambda}{d\tau}=c_s. \tag{5}$$

For $\beta\ll1$ the leading-order equation is $c_{yy}=0$. With $c(0)=1$ and $-c_y(\lambda)=c_s$, the profile is the straight line $c=1-c_sy$. Setting $y=\lambda$ gives $c_s=1-\lambda c_s$, hence

$$c_s=\frac1{1+\lambda},\qquad L'=\frac{R_0}{1+L/L_*}. \tag{6}$$

In dimensional form the flux is $C_b/(L/D+1/k)$. The concentration difference drives a flux through two resistances in series, $L/D$ for diffusion and $1/k$ for the surface. They are equal at $L=L_*$, where the speed is half of $R_0$.

## The length–time law and its two limits

Separating variables in (6) and integrating from $L=0$ at $t=0$,

$$\frac{L}{R_0}+\frac{L^2}{B}=t,\qquad B=2R_0L_*=\frac{2DC_b}{\nu N}. \tag{7}$$

The rate constant cancels from $B$, because $R_0$ is proportional to $k$ and $L_*$ to $1/k$. In scaled form (7) reads $\lambda^2+2\lambda-2\tau=0$. The positive root is

$$L=L_*\left(\sqrt{1+2t/t_*}-1\right). \tag{8}$$

For $t\ll t_*$, the expansion $\sqrt{1+s}=1+s/2-s^2/8+\dots$ with $s=2t/t_*$ gives

$$L\simeq R_0t\left(1-\frac{t}{2t_*}\right).$$

For $t\gg t_*$, the 1 under the root becomes negligible. Since $L_*^2\,(2t/t_*)=2R_0L_*t=Bt$,

$$L\simeq\sqrt{Bt}-L_* .$$

The late motion is a square root with a constant offset. The offset matters until $\sqrt{Bt}$ is much larger than $L_*$.

The local exponent $p=d\ln L/d\ln t=(t/L)L'$ shows how gradual the change is. From (7), $t/L=(1+\lambda/2)/R_0$, so

$$p=\frac{1+\lambda/2}{1+\lambda}=\frac12+\frac{1}{2(1+\lambda)}. \tag{9}$$

At equal resistances $p=3/4$, halfway between the limits. It falls to 0.55 at $\lambda=9$. Thus $L_*$ marks the middle of the crossover, not the start of square-root progress.

Another possible marker is the meeting point of the leading asymptotes $R_0t$ and $\sqrt{Bt}$. Equating them gives $t=B/R_0^2=2t_*$ and $L=2L_*$. The true front at that time is at $(\sqrt5-1)L_*\simeq1.24L_*$. It reaches $2L_*$ at $t=4t_*$, when the two terms in (7) are equal. A reported crossover length therefore needs its definition.

A numerical solution of (4) and (5) with $\beta=10^{-4}$ and $\varepsilon=0$, which does not assume a straight profile, tests these results. At $\lambda=1$ it gives $\tau=1.5000$ and $p=0.7500$, as (7) and (9) do. At $\lambda=300$ it gives $\tau=45301.5$ against 45300 from the law, and $p=0.5017$.

## Worked example

The solid is phosphosilicate glass, counted as $\mathrm{SiO_2}$, in dilute hydrofluoric acid. The overall reaction is $\mathrm{SiO_2+6HF\to H_2SiF_6+2H_2O}$, so $\nu=6$. The channel has silicon walls and is 2 µm high, 20 µm wide and 3000 µm long. Rough typical inputs are $C_b=2.5$ mol/L, $D=1.2\times10^5$ µm²/min and $R_0=1.5$ µm/min. The molar density is 36.62 mol/L. Then

$$\beta=\frac{2.5}{6\times36.62}=0.0114,\qquad k=\frac{1.5}{0.01138}=132\ \text{µm/min},$$

$$L_*=\frac{1.2\times10^5}{131.8}=910\ \text{µm},\qquad B=2(1.5)(910.3)=2731\ \text{µm}^2/\text{min}.$$

For the full channel,

$$t=\frac{3000}{1.5}+\frac{3000^2}{2731}=2000+3296=5296\ \text{min}\simeq88\ \text{h}.$$

| $L$ (µm) | $C_s/C_b$ | $t$ (h) | $p$ |
|---|---|---|---|
| 50 | 0.95 | 0.57 | 0.97 |
| 300 | 0.75 | 3.9 | 0.88 |
| 910 | 0.50 | 15 | 0.75 |
| 3000 | 0.23 | 88 | 0.62 |

At the far end the diffusion resistance is 3.3 times the surface resistance, yet the exponent is still 0.62. Extrapolating from there as $L\propto\sqrt t$ underestimates the later advance, because $p$ stays above 1/2: at twice the time it gives 4243 µm against 4544 µm from (8). Continuing instead with the diffusion-limited speed $B/(2L)$ errs the other way, since it exceeds the true speed $B/[2(L+L_*)]$, and gives 4844 µm.

The split of the total time, 33.3 h for the surface term and 54.9 h for the diffusion term, shows what a second opening would gain. If both ends are open to the same bath, two fronts each travel half the length. The surface term is halved and the diffusion term is quartered:

$$t=\frac{33.3}{2}+\frac{54.9}{4}\simeq30\ \text{h}.$$

## Changing the surface rate and reading data

Suppose $k$ is doubled with $D$, $C_b$ and $\nu N$ fixed. The first term of (7) is halved and the second is unchanged. The time to reach $0.01L_*$ (with $L_*$ taken before the change) falls to 0.5025 of its former value. The time to reach $300L_*$ falls only to 0.9967. A faster surface reaction shortens a diffusion-limited release very little. Doubling $C_b$ at fixed $k$ and $D$ instead doubles both $R_0$ and $B$, and so halves the time at every length within the first-order, small-$\beta$ model.

To extract the constants from measured front positions, divide (7) by $L$:

$$\frac tL=\frac1{R_0}+\frac{L}{B}. \tag{10}$$

A plot of $t/L$ against $L$ is a straight line with intercept $1/R_0$ and slope $1/B$. Then $D=B/(2\beta)$ and $L_*=B/(2R_0)$. The data must share one temperature and one bath concentration, the kinetics must be first order, the walls inert, and the resistance at the mouth negligible. A nearly straight plot does not confirm first order: second-order data for the example between 300 and 3000 µm fit a line within about 3%, yet return $D$ 31% too low and $R_0$ 10% too low. A stagnant layer that adds $\delta/D$ raises the intercept to $(1+\delta/L_*)/R_0$ and leaves the slope unchanged, so the plot stays straight but $R_0$ is underestimated. An unrecorded starting delay $t_0$ adds $t_0/L$ to the left side and bends the plot upward at small $L$, so early points reveal it.

## Error of the straight profile

To find the next order in $\beta$, write $c=c_0+c_1$ with $c_0=1-y/(1+\lambda)$. Using $\lambda'=1/(1+\lambda)$ in the small terms,

$$\frac{\partial c_0}{\partial\tau}=\frac{y}{(1+\lambda)^3},\qquad \lambda'\frac{\partial c_0}{\partial y}=-\frac1{(1+\lambda)^2}.$$

Equation (4) then gives

$$c_1''=\frac{\beta}{(1+\lambda)^2}\left[\frac{y}{1+\lambda}-\varepsilon\right],$$

where primes on $c_1$ denote $y$-derivatives. The end conditions are $c_1(0)=0$ and, from (5), $-c_1'(\lambda)=c_1(\lambda)+(1-\varepsilon)\beta/(1+\lambda)^2$.

Multiply by $y$ and integrate from 0 to $\lambda$. Integration by parts turns the left side into $\lambda c_1'(\lambda)-c_1(\lambda)$. Inserting the front condition,

$$-(1+\lambda)c_1(\lambda)-\frac{(1-\varepsilon)\beta\lambda}{(1+\lambda)^2}
=\frac{\beta}{(1+\lambda)^2}\left[\frac{\lambda^3}{3(1+\lambda)}-\frac{\varepsilon\lambda^2}{2}\right],$$

and therefore

$$c_1(\lambda)=-\frac{\beta}{(1+\lambda)^3}\left[(1-\varepsilon)\lambda+\frac{\lambda^3}{3(1+\lambda)}-\frac{\varepsilon\lambda^2}{2}\right]. \tag{11}$$

For large $\lambda$ the relative change of speed tends to $-\beta(1/3-\varepsilon/2)$. Without inflow the front is slower by $\beta/3$, since part of the incoming etchant is stored along the channel as the concentration at each fixed point rises; the last term of (3) drops out in this limit because $c_s\to0$. With full inflow it is faster by $\beta/6$, since the liquid carries etchant inward. In the example, the full equations change the release time by $+0.35\%$ and $-0.13\%$ respectively.

## Reaction order

If the surface rate is $R_0c_s^n$, with the same $R_0$ at bath concentration, the flux balance $DC_b(1-c_s)/L=\nu NR_0c_s^n$ becomes

$$1-c_s=\lambda c_s^n,\qquad \lambda=L/L_*,\quad L_*=D\beta/R_0. \tag{12}$$

For $\lambda\to\infty$ and $n>0$, $c_s\to0$ and $c_s^n\to1/\lambda$. The speed tends to $R_0L_*/L=B/(2L)$, so the same parabolic constant appears whatever the order. Supply alone sets it.

The approach to that limit does depend on order. For $n=2$, (12) gives $1/c_s^2=\lambda/(1-c_s)\simeq\lambda+\sqrt\lambda$ at large $\lambda$. Integrating, $\tau\simeq\lambda^2/2+\tfrac23\lambda^{3/2}$. The relative excess over the pure parabolic time is $4/(3\sqrt\lambda)$, compared with $2/\lambda$ for first order. At $\lambda=3\times10^4$ this predicts 0.77%, in agreement with direct integration of the flux balance. At 3000 µm in the example, second-order kinetics lengthen the release by 31%, with $R_0$, $D$ and $C_b$ held fixed.

## Walls that consume etchant

Let the walls consume $k_wC$ per unit area. For perimeter $P$ and cross-sectional area $A$, a steady balance on a slice is $DAC_{xx}=Pk_wC$. In dimensional $x$,

$$\frac{d^2c}{dx^2}=m^2c,\qquad m^2=\frac{Pk_w}{AD}.$$

The solution with $c(0)=1$ is $c=\cosh mx-G\sinh mx$. The front condition $-dc/dx=c/L_*$ at $x=L$ gives

$$G=\frac{m\sinh mL+\cosh(mL)/L_*}{m\cosh mL+\sinh(mL)/L_*}.$$

Substituting $G$ and using $\cosh^2-\sinh^2=1$,

$$c_s=\frac{1}{\cosh mL+\sinh(mL)/(mL_*)}. \tag{13}$$

As $m\to0$ this returns (6). For $mL\gg1$ the speed $R_0c_s$ falls as $e^{-mL}$, so $L$ grows only logarithmically with time and the square-root law fails. A shallow channel is more exposed, because $P/A$ is larger.

For a rough silicon rate of 0.03 nm/min in the bath, with six HF used per silicon atom, (13) lengthens the example by 5.8%. The same rate removes 159 nm from each wall at the mouth in 88 h, raising the height there by 16%. This widening, which eases diffusion, is not in the 5.8%; including it lowers the net lengthening to about 3%. Both figures assume a wall rate first order in HF. If the silicon dissolves as $\mathrm{Si+6HF\to H_2SiF_6+2H_2}$, the hydrogen would reach roughly 40 mmol/L deep in the channel, far above its solubility of about 0.8 mmol/L, so bubbles, which the model excludes, become possible. For such a long release the fixed cross-section is itself an approximation.

## Limits of use for a real release

The parameters represent the regime of a fast-etching doped oxide in dilute acid, not a particular film. The etch rate of such glass depends strongly on composition and heat treatment, so $R_0$ should be measured on the film in use. At an etched length of 50 µm the example is still close to linear, with $p=0.97$. Between two openings this corresponds to a spacing of 100 µm, because each front covers half of it. First-order kinetics is itself an approximation in hydrofluoric acid. The 31% above shows how much a change to second order would matter at 3000 µm.

Other effects, each estimated with the remaining inputs fixed, are as follows.

- **Mouth.** A stagnant layer of thickness $\delta$ adds at most $\delta/D$ to the resistance if the space outside is at least as wide as the channel. The added time is at most $\delta L/(R_0L_*)$, or 2.1% for $\delta=50$ µm. When the mouth opens into a wide space, spreading makes the effect much smaller: for the 2 µm × 20 µm opening it equals about 2 µm of extra channel, or 0.1%.
- **Temperature.** With rough activation energies of 0.30 eV for the surface and 0.18 eV for diffusion, a bath at 305 K instead of 295 K shortens the release by 25%. It also lowers $L_*$ to 780 µm, because the surface reaction gains more than diffusion does.
- **Solution chemistry.** About 10% of the fluoride is not free HF, by a rough equilibrium estimate that includes only $\mathrm{F^-}$ and $\mathrm{HF_2^-}$. Adding the dimer $\mathrm{(HF)_2}$ with a rough constant of 2.7 L/mol raises the share outside the monomer to about three quarters. Dissolved product at the front reaches about 0.64 mol/L if its diffusivity is half that of HF. If fully dissociated, this acid lowers $\mathrm{HF_2^-}$ at the front about thirtyfold in the same estimate. Its effects on reaction and transport are not included and need not be small.
- **Front shape.** The relative concentration variation across the front is of order $k$ times the width divided by $D$, here 0.022, which supports the one-dimensional treatment.

The input constants and the remaining values are listed in the numerical output.

## Table of computed values

```
Bath HF concentration: 2.50 mol/L
HF diffusivity: 2.0e-05 cm2/s = 1.200e+05 um2/min
Unhindered etch rate R0: 1.50 um/min
Oxide density 2.2 g/cm3, molar mass 60.08 g/mol
Oxide molar density: 36.62 mol/L
Channel height, width, length: 2.0, 20.0, 3000.0 um
beta: 0.01138
Surface rate constant k: 131.8 um/min
Crossover length L*: 910.3 um
Time unit t*: 606.9 min = 10.11 h
Parabolic constant B: 2730.9 um2/min
Surface part of release time: 33.33 h
Diffusion part: 54.93 h
Release time: 5296 min = 88.26 h
L (um) | L/L* | front c/bath | speed (um/min) | time (h) | exponent
50.0 | 0.055 | 0.9479 | 1.4219 | 0.571 | 0.9740
300.0 | 0.330 | 0.7521 | 1.1282 | 3.883 | 0.8761
910.3 | 1.000 | 0.5000 | 0.7500 | 15.172 | 0.7500
3000.0 | 3.296 | 0.2328 | 0.3492 | 88.260 | 0.6164
8192.7 | 9.000 | 0.1000 | 0.1500 | 500.667 | 0.5500
Tests of the law (full moving-boundary solution, beta = 1e-4):
  L/L* 0.1: t/t* 0.1050, law 0.1050, exponent 0.9541
  L/L* 1.0: t/t* 1.5000, law 1.5000, exponent 0.7500
  L/L* 3.0: t/t* 7.5002, law 7.5000, exponent 0.6250
  L/L* 9.0: t/t* 49.5016, law 49.5000, exponent 0.5500
  L/L* 300.0: t/t* 45301.5104, law 45300.0000, exponent 0.5017
Line t/L against L, scaled: intercept 0.9998, slope 0.5001
Time factor on doubling k: 0.5025 at 0.01 L*, 0.9967 at 300 L*
Second-order time / (L^2/B) at 30000 L*: 1.0077
Neglected effects, change of release time:
  finite beta, no inflow: +0.345 %
  finite beta, full inflow: -0.128 %
  stagnant layer 50 um, upper bound: +2.07 %
  wall consumption, silicon rate 0.03 nm/min: +5.78 %
  second-order kinetics, same R0: +31.2 %
  bath at 305 K instead of 295 K: -25.0 %
Activation energies: surface 0.30 eV, diffusion 0.18 eV
L* in the warmer bath: 779.8 um
Wall recession at mouth, per wall: 159 nm
Height increase at mouth: 15.9 %
Acid constant 7.0e-04 mol/L, HF2- constant 4.0 L/mol
Fluoride not present as free HF: 9.6 %
Product diffusivity: 1.0e-05 cm2/s
Product concentration at front, full length: 0.639 mol/L
Width / L* (non-uniformity across front): 0.0220
Diffusion time L^2/D at full length: 75.0 min
```
